# Why charged copper vacancies give one-eighth and neutral ones one-quarter: a numerical check

```python
"""Copper-vacancy defects and parabolic growth of a Cu2O scale.

Result under test: neutral vacancies vary as P^(1/4); singly charged
vacancies balanced by their own holes vary as P^(1/8). The parabolic
constant k (X^2 = 2 k t) varies as P_out^(1/n) - P_in^(1/n), with n = 4 or 8,
so its apparent exponent is (1/n) / (1 - (P_in/P_out)^(1/n)).

P_out, P_in : oxygen pressure at the gas side and at the metal side
X           : scale thickness;  D_V : vacancy diffusion coefficient
content     : vacancies per Cu2O formula unit
strength    : quantity whose gradient gives the copper flux per formula unit
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq

# ---------- illustrative inputs at 1000 C ----------
# c_ref_cm3 * D_cm2 is more than ten times too small for real copper, so the
# absolute k and X are too low: measured scales reach about 180-270 um in 1 h.
# The ideal exponents do not depend on this product.
T = 1273.15                  # K
P_in = 5e-5                  # Torr, assumed; real Cu/Cu2O value is about 2e-4 to 6e-4,
                             # which gives a charged slope of 0.17-0.18 at 10 Torr
P_CuO = 100.0                # Torr, upper limit of Cu2O stability
P_ref = 10.0                 # Torr
c_ref_cm3 = 5e18             # vacancies per cm^3 at P_ref
D_cm2 = 2e-5                 # cm^2/s
mobility = 10.0              # cm^2/(V s), holes
density = 6.0                # g/cm^3
eps_r = 7.0                  # static dielectric constant
gap = 1.7                    # eV at temperature
mass_h, mass_e = 0.6, 1.0    # in electron masses
hour = 3600.0                # s

kT = const.k * T / const.e   # eV
molar_mass = 2 * 63.546 + 15.999
N_formula = density / molar_mass * const.N_A       # per cm^3
u_ref = c_ref_cm3 / N_formula
D = D_cm2 * 1e8                                    # um^2/s

# ---------- test 1: defect laws from explicit counting ----------
mp.mp.dps = 30


def counted_defects(pressure_ratio, ionisation, acceptors):
    """Minimise free energy / kT over numbers of neutral and charged vacancies."""
    copper, hole_states = mp.mpf(10)**8, mp.mpf(10)**7
    oxygen_cost = mp.mpf('21.6')
    lg = mp.loggamma

    def free_energy(neutral, charged):
        holes = charged + acceptors
        ways = (lg(copper + neutral + charged + 1) - lg(copper + 1)
                - lg(neutral + 1) - lg(charged + 1)
                + lg(hole_states + 1) - lg(holes + 1)
                - lg(hole_states - holes + 1))
        oxygen_added = (neutral + charged) / 2
        gas_term = oxygen_cost - mp.log(pressure_ratio) / 2
        return oxygen_added * gas_term + ionisation * charged - ways

    def slopes(log_neutral, log_charged):
        a, b = mp.exp(log_neutral), mp.exp(log_charged)
        return [(free_energy(a + 1, b) - free_energy(a - 1, b)) / 2,
                (free_energy(a, b + 1) - free_energy(a, b - 1)) / 2]

    root = mp.findroot(slopes, (mp.mpf(7), mp.mpf(7)))
    return np.array([float(root[0]), float(root[1])])


def counted_exponents(ionisation, acceptors):
    low = counted_defects(1, ionisation, acceptors)
    high = counted_defects(100, ionisation, acceptors)
    return (high - low) / np.log(100)


own_holes = counted_exponents(mp.mpf('8.5'), 0)
pinned_holes = counted_exponents(mp.mpf(4), 10**6)
# tolerances cover finite particle numbers and finite dilution
assert abs(own_holes[0] - 1 / 4) < 1e-3
assert abs(own_holes[1] - 1 / 8) < 1e-3
assert abs(pinned_holes[1] - 1 / 4) < 2e-3

# ---------- test 2: ambipolar factor with the full Poisson equation ----------
hole_ratio, inner_ratio, screening = 5.0, 0.2, 0.01


def drift_diffusion(x, f, flux):
    vac, hole, field = f
    return np.vstack([-flux[0] - vac * field,
                      -flux[0] / hole_ratio + hole * field,
                      (hole - vac) / screening**2])


def ends(a, b, flux):
    return np.array([a[0] - 1, a[1] - 1, b[0] - inner_ratio, b[1] - inner_ratio])


grid = np.linspace(0, 1, 801)
line = 1 - (1 - inner_ratio) * grid
sol = solve_bvp(drift_diffusion, ends, grid, np.vstack([line, line, 0 * grid]),
                p=[1.0], tol=1e-6, max_nodes=20000)
assert sol.success
factor_numeric = sol.p[0] / (1 - inner_ratio)
factor_formula = 2 * hole_ratio / (1 + hole_ratio)
# residual space charge of relative order screening^2 times gradient^2
assert abs(factor_numeric / factor_formula - 1) < 5e-3


# ---------- scale growth formulas ----------
def content_strength(kind, P):
    q = (P / P_ref)**0.125
    charged, neutral = u_ref * q, u_ref * q**2
    if kind == 'charged':
        return charged, 2 * D * charged
    if kind == 'neutral':
        return neutral, D * neutral
    return charged + neutral, D * (2 * charged + neutral)


def k_formula(kind, P_out, P_low=P_in):
    return 0.5 * (content_strength(kind, P_out)[1]
                  - content_strength(kind, P_low)[1])


def apparent(n, P_out, P_low=P_in):
    return (1 / n) / (1 - (P_low / P_out)**(1 / n))


def apparent_mixed(P_out):
    q, q_in = (P_out / P_ref)**0.125, (P_in / P_ref)**0.125
    return (q**2 + q) / 4 / (q**2 + 2 * q - q_in**2 - 2 * q_in)


# common flux law integrated over log pressure
for kind in ('charged', 'neutral', 'mixed'):
    integral = quad(lambda s: D * content_strength(kind, np.exp(s))[0] / 4,
                    np.log(P_in), np.log(P_ref))[0]
    assert abs(0.5 * integral / k_formula(kind, P_ref) - 1) < 1e-8


# ---------- test 3: moving boundary with stored vacancies ----------
def grow(kind, P_out):
    u_in = content_strength(kind, P_in)[0]
    u_out = content_strength(kind, P_out)[0]
    y = np.linspace(0, 1, 31)
    h = y[1]

    def strength(u):
        if kind == 'charged':
            return 2 * D * u
        if kind == 'neutral':
            return D * u
        charged = u_ref / 2 * (np.sqrt(1 + 4 * u / u_ref) - 1)
        return D * (u + charged)

    def rate(t, state):
        X = state[-1]
        u = np.concatenate([[u_in], state[:-1], [u_out]])
        S = strength(u)
        surface_slope = (3 * S[-1] - 4 * S[-2] + S[-3]) / (2 * h)
        speed = surface_slope / X / (2 - u_out)
        du = (S[2:] - 2 * S[1:-1] + S[:-2]) / (h * X)**2
        du += y[1:-1] * speed / X * (u[2:] - u[:-2]) / (2 * h)
        return np.append(du, speed)

    start = np.append(u_in + (u_out - u_in) * y[1:-1], 1.0)
    times = np.array([10.0, 900.0, hour])
    run = solve_ivp(rate, (0, hour), start, method='BDF', t_eval=times,
                    rtol=1e-8, atol=1e-11)
    assert run.success
    return np.diff(run.y[-1]**2) / (2 * np.diff(times))


simulated = {}
storage_shift = 0.0
for kind in ('charged', 'neutral', 'mixed'):
    k_low, k_high = grow(kind, 8.0), grow(kind, 12.5)
    for k_pair, P_out in ((k_low, 8.0), (k_high, 12.5)):
        assert abs(k_pair[0] / k_pair[1] - 1) < 1e-3
        shift = abs(k_pair[1] / k_formula(kind, P_out) - 1)
        storage_shift = max(storage_shift, shift)
        assert shift < 1e-3
    simulated[kind] = np.log(k_high[1] / k_low[1]) / np.log(12.5 / 8.0)
assert abs(simulated['charged'] - apparent(8, P_ref)) < 2e-3
assert abs(simulated['neutral'] - apparent(4, P_ref)) < 2e-3
assert abs(simulated['mixed'] - apparent_mixed(P_ref)) < 2e-3

# ---------- sizes of neglected effects ----------
c_ref = c_ref_cm3 * 1e-21                            # per nm^3
e2 = const.alpha * const.hbar * const.c / const.e * 1e9   # Gaussian e^2, eV nm
bjerrum = e2 / (eps_r * kT)                          # nm


def band_states(mass):
    base = mass * const.m_e * const.k * T / (2 * np.pi * const.hbar**2)
    return 2 * base**1.5 * 1e-27                     # per nm^3


N_v, N_c = band_states(mass_h), band_states(mass_e)

# degeneracy correction checked against the Fermi integral
eta = np.log(c_ref / N_v)
filling = 2 / np.sqrt(np.pi) * quad(
    lambda x: np.sqrt(x) / (1 + np.exp(x - eta)), 0, 60)[0]
assert abs(np.log(filling) + filling / np.sqrt(8) - eta) < 1e-3


def nonideal_content(P, coulomb, degenerate):
    """Free charged vacancies per nm^3 with Coulomb and degeneracy terms.

    c_ref is the ideal concentration at P_ref; the Coulomb term raises it.
    Close vacancy-hole pairs are left out; they would raise the k exponent.
    """
    def balance(log_c):
        c = np.exp(log_c)
        x = bjerrum * np.sqrt(8 * np.pi * bjerrum * c) / 2
        log_activity = -x / (1 + x)      # closest distance bjerrum/2
        return (2 * (log_c - np.log(c_ref)) + 2 * coulomb * log_activity
                + degenerate * c / (np.sqrt(8) * N_v)
                - 0.25 * np.log(P / P_ref))
    return np.exp(brentq(balance, np.log(c_ref) - 8, np.log(c_ref) + 5))


def nonideal_apparent(coulomb, degenerate):
    total = quad(lambda s: nonideal_content(np.exp(s), coulomb, degenerate),
                 np.log(P_in), np.log(P_ref))[0]
    return nonideal_content(P_ref, coulomb, degenerate) / total


def nonideal_local(coulomb, degenerate):
    a = nonideal_content(P_ref * 0.99, coulomb, degenerate)
    b = nonideal_content(P_ref * 1.01, coulomb, degenerate)
    return np.log(b / a) / np.log(1.01 / 0.99)


assert abs(nonideal_apparent(0, 0) - apparent(8, P_ref)) < 1e-6
c_inner = c_ref * (P_in / P_ref)**0.125
debye_inner = 1 / np.sqrt(8 * np.pi * bjerrum * c_inner)
electron_ratio = N_v * N_c * np.exp(-gap / kT) / c_inner**2
D_hole = mobility * kT

# ---------- output ----------
print(f"Temperature: {T:.2f} K; kT: {kT:.4f} eV")
print(f"Assumed metal-side pressure: {P_in:.1e} Torr")
print(f"Rough CuO onset pressure: {P_CuO:.0f} Torr")
print(f"Vacancies at {P_ref:.0f} Torr: {c_ref_cm3:.1e} cm^-3")
print(f"Rough mass density: {density:.1f} g/cm^3")
print(f"Formula units: {N_formula:.3e} cm^-3")
print(f"Vacancies per formula unit: {u_ref:.3e}")
print(f"Vacancy diffusion coefficient: {D_cm2:.1e} cm^2/s")
print(f"Hole mobility: {mobility:.0f} cm^2/(V s)")
print(f"Counted exponent, neutral: {own_holes[0]:.4f}")
print(f"Counted exponent, charged, own holes: {own_holes[1]:.4f}")
print(f"Counted exponent, charged, pinned holes: {pinned_holes[1]:.4f}")
print(f"Ambipolar test, D_h/D_V: {hole_ratio:.0f}")
print(f"Ambipolar factor, Poisson solution: {factor_numeric:.4f}")
print(f"Ambipolar factor, formula: {factor_formula:.4f}")
for kind in ('charged', 'neutral'):
    for P_out in (1.0, 10.0, 50.0):
        k = k_formula(kind, P_out)
        print(f"{kind}, {P_out:.0f} Torr: k = {k * 1e-8:.3e} cm^2/s, "
              f"X(1 h) = {np.sqrt(2 * k * hour):.1f} um")
for kind, n in (('charged', 8), ('neutral', 4)):
    ratio = k_formula(kind, 50.0) / k_formula(kind, 1.0)
    print(f"{kind}: k(50 Torr)/k(1 Torr) = {ratio:.3f}; "
          f"pure power {50**(1 / n):.3f}")
    print(f"{kind}: (P_in/P_out)^(1/{n}) at 10 Torr = "
          f"{(P_in / P_ref)**(1 / n):.4f}")
    print(f"{kind}: apparent exponent at 10 Torr = {apparent(n, P_ref):.4f}; "
          f"simulated {simulated[kind]:.4f}")
    print(f"{kind}: exponent with P_in/10, P_in*10 = "
          f"{apparent(n, P_ref, P_in / 10):.4f}, "
          f"{apparent(n, P_ref, P_in * 10):.4f}")
    P_needed = brentq(lambda s: n * apparent(n, np.exp(s)) - 1.05,
                      np.log(P_in) + 1, np.log(P_in) + 60)
    print(f"{kind}: P_out for exponent within 5% of 1/{n} = "
          f"{np.exp(P_needed):.2e} Torr")
print(f"Equal mixture: apparent exponent = {apparent_mixed(P_ref):.4f}; "
      f"simulated {simulated['mixed']:.4f}")
print(f"Largest shift of k from stored vacancies: {storage_shift:.1e}")
print(f"Rough dielectric constant: {eps_r:.0f}")
print(f"Length e^2/(eps kT): {bjerrum:.3f} nm")
print(f"Coulomb estimate, concentration exponent: {nonideal_local(1, 0):.4f}")
print(f"Coulomb estimate, apparent k exponent, free charges only: {nonideal_apparent(1, 0):.4f}")
print(f"Rough hole mass: {mass_h:.1f} m; electron mass: {mass_e:.1f} m")
print(f"Holes / valence-band states at 10 Torr: {c_ref / N_v:.4f}")
print(f"Degeneracy, concentration exponent: {nonideal_local(0, 1):.4f}")
print(f"Degeneracy, apparent k exponent: {nonideal_apparent(0, 1):.4f}")
print(f"Rough hot band gap: {gap:.1f} eV")
print(f"Electrons / holes at metal side: {electron_ratio:.1e}")
print(f"Hole diffusion coefficient: {D_hole:.3f} cm^2/s")
print(f"D_V/D_h: {D_cm2 / D_hole:.1e}")
print(f"Screening length at metal side: {debye_inner:.2f} nm")
print("success")
```

Printed output:

```
Temperature: 1273.15 K; kT: 0.1097 eV
Assumed metal-side pressure: 5.0e-05 Torr
Rough CuO onset pressure: 100 Torr
Vacancies at 10 Torr: 5.0e+18 cm^-3
Rough mass density: 6.0 g/cm^3
Formula units: 2.525e+22 cm^-3
Vacancies per formula unit: 1.980e-04
Vacancy diffusion coefficient: 2.0e-05 cm^2/s
Hole mobility: 10 cm^2/(V s)
Counted exponent, neutral: 0.2500
Counted exponent, charged, own holes: 0.1250
Counted exponent, charged, pinned holes: 0.2501
Ambipolar test, D_h/D_V: 5
Ambipolar factor, Poisson solution: 1.6670
Ambipolar factor, formula: 1.6667
charged, 1 Torr: k = 2.109e-09 cm^2/s, X(1 h) = 39.0 um
charged, 10 Torr: k = 3.099e-09 cm^2/s, X(1 h) = 47.2 um
charged, 50 Torr: k = 3.981e-09 cm^2/s, X(1 h) = 53.5 um
neutral, 1 Torr: k = 1.020e-09 cm^2/s, X(1 h) = 27.1 um
neutral, 10 Torr: k = 1.886e-09 cm^2/s, X(1 h) = 36.9 um
neutral, 50 Torr: k = 2.867e-09 cm^2/s, X(1 h) = 45.4 um
charged: k(50 Torr)/k(1 Torr) = 1.888; pure power 1.631
charged: (P_in/P_out)^(1/8) at 10 Torr = 0.2175
charged: apparent exponent at 10 Torr = 0.1597; simulated 0.1598
charged: exponent with P_in/10, P_in*10 = 0.1494, 0.1761
charged: P_out for exponent within 5% of 1/8 = 1.89e+06 Torr
neutral: k(50 Torr)/k(1 Torr) = 2.811; pure power 2.659
neutral: (P_in/P_out)^(1/4) at 10 Torr = 0.0473
neutral: apparent exponent at 10 Torr = 0.2624; simulated 0.2624
neutral: exponent with P_in/10, P_in*10 = 0.2568, 0.2730
neutral: P_out for exponent within 5% of 1/4 = 9.72e+00 Torr
Equal mixture: apparent exponent = 0.1986; simulated 0.1986
Largest shift of k from stored vacancies: 1.4e-04
Rough dielectric constant: 7
Length e^2/(eps kT): 1.875 nm
Coulomb estimate, concentration exponent: 0.1411
Coulomb estimate, apparent k exponent, free charges only: 0.1706
Rough hole mass: 0.6 m; electron mass: 1.0 m
Holes / valence-band states at 10 Torr: 0.0490
Degeneracy, concentration exponent: 0.1239
Degeneracy, apparent k exponent: 0.1592
Rough hot band gap: 1.7 eV
Electrons / holes at metal side: 3.5e-03
Hole diffusion coefficient: 1.097 cm^2/s
D_V/D_h: 1.8e-05
Screening length at metal side: 4.42 nm
success
```
